# Deuteration and the tunnelling splitting of ammonia in a double-well model: verification in Python

```python
"""Ammonia inversion as a one-dimensional double well, solved on a grid.

Result under test: with V(x) = V0 (x^2/x0^2 - 1)^2 fitted to NH3, replacing
H by D lowers the ground tunnelling splitting by more than a factor of ten.
x: distance of N from the H3 plane (angstrom); V0: barrier (cm^-1);
x0: position of the minimum; mu = 3 m M / (3 m + M): inversion mass (u);
B = hbar^2 / (2 mu) in cm^-1 angstrom^2; S: tunnelling action over hbar.
Semiclassical law: splitting = 2 hbar omega sqrt(6 S / pi) exp(-S).
"""
import numpy as np
from scipy import constants as sc
from scipy.integrate import quad
from scipy.interpolate import CubicSpline
from scipy.linalg import eigh_tridiagonal
from scipy.optimize import brentq, fsolve, minimize
from pyscf import gto, scf

U = sc.atomic_mass
M_N = 14.003                                   # nitrogen-14, u
M_H = (sc.m_p + sc.m_e) / U
M_D = (sc.physical_constants["deuteron mass"][0] + sc.m_e) / U
B_UNIT = sc.hbar**2 / (2 * U * 1e-20) / (sc.h * sc.c * 100)
HARTREE = sc.physical_constants["hartree-inverse meter relationship"][0] / 100
BOHR = sc.physical_constants["Bohr radius"][0] * 1e10
SPLIT_IN, FUND_IN = 0.8, 950.0                 # rough inputs, cm^-1
BOND = 1.0                                     # rough N-H length, angstrom


def inversion_mass(m):
    return 3 * m * M_N / (3 * m + M_N)


def barrier_shape(q, b):
    """Unit barrier, minima at q = +-1; parabola plus Gaussian, b=0 quartic."""
    if b == 0:
        return (q**2 - 1)**2
    top = np.exp(-b * q**2) - np.exp(-b) + b * np.exp(-b) * (q**2 - 1)
    return top / (1 - (1 + b) * np.exp(-b))


def grid_levels(B, V, d, vectors=False):
    return eigh_tridiagonal(2 * B / d**2 + V, np.full(len(V) - 1, -B / d**2),
                            eigvals_only=not vectors, select="i",
                            select_range=(0, 3))


def flat_levels(m, V0, x0, b=0, intervals=2000, vectors=False):
    """Constant inversion mass, hard walls at +-1 angstrom."""
    x = np.linspace(-1, 1, intervals + 1)[1:-1]
    return grid_levels(B_UNIT / inversion_mass(m),
                       V0 * barrier_shape(x / x0, b), 2 / intervals, vectors)


def rigid_mass(m, x):
    return inversion_mass(m) + 3 * m * x**2 / (BOND**2 - x**2)


def rigid_levels(m, V0, x0):
    """Rigid N-H bonds: arc length s has the constant mass of planar form."""
    x = np.linspace(-0.9, 0.9, 3001)
    stretch = np.sqrt(rigid_mass(m, x) / inversion_mass(m))
    s = CubicSpline(x, stretch).antiderivative()(x)
    s = s - s[-1] / 2
    grid = np.linspace(s[0], s[-1], 2001)
    x_of_s = CubicSpline(s, x)(grid[1:-1])
    return grid_levels(B_UNIT / inversion_mass(m),
                       V0 * barrier_shape(x_of_s / x0, 0), grid[1] - grid[0])


def doublets(E):
    """Ground splitting, distance of doublet centres, upper splitting."""
    return E[1] - E[0], (E[2] + E[3] - E[0] - E[1]) / 2, E[3] - E[2]


def fit(levels, split=SPLIT_IN, fund=FUND_IN, start=(1900.0, 0.41)):
    def misfit(p):
        got = doublets(levels(*np.exp(p)))
        return [np.log(got[0] / split), np.log(got[1] / fund)]
    p = fsolve(misfit, np.log(start), epsfcn=1e-8, xtol=1e-9)
    assert np.max(np.abs(misfit(p))) < 1e-5
    return np.exp(p)


def oscillator_levels(B, V0, x0, size=120):
    """Independent solution in a harmonic-oscillator basis."""
    a2 = 2 * B / (4 * np.sqrt(V0 * B) / x0)
    low = np.diag(np.sqrt(np.arange(1.0, size + 6)), 1)
    X = np.sqrt(a2 / 2) * (low + low.T)
    K = low - low.T
    X2 = X @ X
    H = -B / (2 * a2) * K @ K + V0 * (X2 @ X2 / x0**4 - 2 * X2 / x0**2)
    return np.linalg.eigvalsh(H[:size, :size]) + V0


def action(B, V0, x0):
    return 4 / 3 * x0 * np.sqrt(V0 / B)


def semiclassical(B, V0, x0):
    S = action(B, V0, x0)
    return 8 * np.sqrt(V0 * B) / x0 * np.sqrt(6 * S / np.pi) * np.exp(-S)


# fit to NH3, then change only the mass
V0, x0 = fit(lambda v, w: flat_levels(M_H, v, w))
mu_H, mu_D = inversion_mass(M_H), inversion_mass(M_D)
B_H, B_D = B_UNIT / mu_H, B_UNIT / mu_D
E_H, vec = flat_levels(M_H, V0, x0, vectors=True)
E_D = flat_levels(M_D, V0, x0)
dH, dD = doublets(E_H), doublets(E_D)
ratio = dH[0] / dD[0]
assert ratio > 10

# grid against oscillator basis, and second-order convergence
basis_H = doublets(oscillator_levels(B_H, V0, x0))
basis_D = doublets(oscillator_levels(B_D, V0, x0))
assert abs(dH[0] / basis_H[0] - 1) < 1e-3
assert abs(dD[0] / basis_D[0] - 1) < 1e-3
err = [doublets(flat_levels(M_H, V0, x0, intervals=n))[0] - basis_H[0]
       for n in (250, 500)]
assert 3.7 < err[0] / err[1] < 4.3

# splitting from the wavefunctions at the barrier top
step, mid = 2 / 2000, 999
even, odd = vec[:, 0] / np.sqrt(step), vec[:, 1] / np.sqrt(step)
half_overlap = step * np.sum(even[mid + 1:] * odd[mid + 1:])
slope = (odd[mid + 1] - odd[mid - 1]) / (2 * step)
split_flux = B_H * even[mid] * slope / half_overlap
assert abs(split_flux / dH[0] - 1) < 1e-3

# action by quadrature; semiclassical law at one mass below that of NH3 and two above
S_H, S_D = action(B_H, V0, x0), action(B_D, V0, x0)
S_quad = quad(lambda x: np.sqrt(V0 * barrier_shape(x / x0, 0) / B_H),
              -x0, x0)[0]
assert abs(S_quad / S_H - 1) < 1e-8
law_error = []
for S in (8.0, 12.0, 16.0):
    B = B_H * (S_H / S)**2
    exact = doublets(oscillator_levels(B, V0, x0))[0]
    law_error.append(exact / semiclassical(B, V0, x0) - 1)
    assert 0.8 < -law_error[-1] * S < 1.5
assert abs(law_error[0]) > abs(law_error[1]) > abs(law_error[2])
rho = mu_D / mu_H
prefactor, exponential = rho**0.25, np.exp(S_H * (np.sqrt(rho) - 1))
assert abs(prefactor * exponential / ratio - 1) < 0.08

# rough inputs moved to the corners of their ranges
corner = []
for split in (0.7, 0.9):
    for fund in (900.0, 1000.0):
        p = fit(lambda v, w: flat_levels(M_H, v, w), split, fund)
        corner.append(split / doublets(flat_levels(M_D, *p))[0])
assert min(corner) > 10

# other barrier shapes, refitted
shapes = {}
for b in (-0.5, 1.0):
    p = fit(lambda v, w: flat_levels(M_H, v, w, b), start=(V0, x0))
    up = doublets(flat_levels(M_H, *p, b))[2]
    shapes[b] = (*p, up, SPLIT_IN / doublets(flat_levels(M_D, *p, b))[0])
    assert shapes[b][3] > 10


# rigid bonds: mass function checked from Cartesian displacements
def rigid_positions(m, x):
    ang = 2 * np.pi * np.arange(3) / 3
    rad = np.sqrt(BOND**2 - x**2)
    pos = np.array([[0, 0, x]] + [[rad * np.cos(t), rad * np.sin(t), 0]
                                  for t in ang])
    w = np.array([M_N, m, m, m])
    return pos - w @ pos / w.sum(), w


for m in (M_H, M_D):
    for x in (0.0, 0.4):
        (p1, w), (p2, _) = rigid_positions(m, x - 1e-4), rigid_positions(m, x + 1e-4)
        kinetic = np.sum(w[:, None] * ((p2 - p1) / 2e-4)**2)
        assert abs(kinetic / rigid_mass(m, x) - 1) < 1e-5
rigid_fit = fit(lambda v, w: rigid_levels(M_H, v, w), start=(V0, x0))
ratio_rigid = SPLIT_IN / doublets(rigid_levels(M_D, *rigid_fit))[0]
assert ratio_rigid > 10


# Hartree-Fock geometries and zero-point energy of the other five modes
def hartree_fock(flat):
    atoms = [[s, tuple(c)] for s, c in zip("NHHH", flat.reshape(4, 3))]
    mol = gto.M(atom=atoms, unit="Bohr", basis="6-31g**", verbose=0)
    mf = scf.RHF(mol)
    mf.conv_tol = 1e-11
    mf.kernel()
    assert mf.converged
    return mf


def energy_gradient(flat):
    mf = hartree_fock(flat)
    return mf.e_tot, mf.nuc_grad_method().kernel().ravel()


def stationary(height):
    start = rigid_positions(M_H, height)[0].ravel() / BOHR
    found = minimize(energy_gradient, start, jac=True, method="BFGS",
                     options={"gtol": 5e-5})
    assert np.max(np.abs(found.jac)) < 3e-4
    mf = hartree_fock(found.x)
    hess = mf.Hessian().kernel().transpose(0, 2, 1, 3).reshape(12, 12)
    pos = found.x.reshape(4, 3) * BOHR
    return mf.e_tot, hess, abs(pos[0, 2] - pos[1:, 2].mean())


def mode_wavenumbers(hess, m):
    w = np.repeat([M_N, m, m, m], 3) * U / sc.m_e
    k = np.linalg.eigvalsh((hess + hess.T) / 2 / np.sqrt(np.outer(w, w)))
    return np.sign(k) * np.sqrt(np.abs(k)) * HARTREE


e_pyr, hess_pyr, height_hf = stationary(0.37)
e_flat, hess_flat, height_flat = stationary(0.0)
barrier_hf = (e_flat - e_pyr) * HARTREE
assert height_flat < 1e-3 and mode_wavenumbers(hess_flat, M_H)[0] < -300
assert abs(x0 / height_hf - 1) < 0.25 and abs(V0 / barrier_hf - 1) < 0.4
zpe = {m: (mode_wavenumbers(hess_flat, m)[-5:].sum()
           - mode_wavenumbers(hess_pyr, m)[-5:].sum()) / 2 for m in (M_H, M_D)}
shift = zpe[M_D] - zpe[M_H]
split_shifted = doublets(flat_levels(M_D, V0 + shift, x0))[0]
ratio_zpe = dH[0] / split_shifted
drop_to_ten = brentq(lambda v: 10 * doublets(flat_levels(M_D, V0 - v, x0))[0]
                     - dH[0], 0, 900)
assert ratio_zpe > 10 and -shift < drop_to_ten

kT = sc.k * 300 / (sc.h * sc.c * 100)
GHZ = sc.c * 100 / 1e9

print(f"input ground splitting NH3 (rough): {SPLIT_IN:.1f} cm^-1")
print(f"input doublet distance NH3 (rough): {FUND_IN:.0f} cm^-1")
print(f"masses H, D, N: {M_H:.5f}, {M_D:.5f}, {M_N:.3f} u")
print(f"inversion mass NH3, ND3: {mu_H:.4f}, {mu_D:.4f} u")
print(f"mass ratio rho: {rho:.4f}; its square root: {np.sqrt(rho):.4f}")
print(f"B for NH3, ND3: {B_H:.4f}, {B_D:.4f} cm^-1 angstrom^2")
print(f"grid: walls at +-1 angstrom, spacing {step:.3f} angstrom")
print(f"fitted barrier V0: {V0:.1f} cm^-1")
print(f"fitted minimum x0: {x0:.4f} angstrom")
print("NH3 levels (cm^-1):", " ".join(f"{e:.3f}" for e in E_H))
print("ND3 levels (cm^-1):", " ".join(f"{e:.3f}" for e in E_D))
print(f"ground splitting NH3: {dH[0]:.4f} cm^-1 = {dH[0]*GHZ:.2f} GHz")
print(f"ground splitting ND3: {dD[0]:.5f} cm^-1 = {dD[0]*GHZ:.3f} GHz")
print(f"RATIO of splittings NH3/ND3: {ratio:.2f}")
print(f"doublet distance ND3: {dD[1]:.1f} cm^-1")
print(f"upper splitting NH3, ND3: {dH[2]:.2f}, {dD[2]:.2f} cm^-1")
print(f"oscillator basis splittings: {basis_H[0]:.5f}, {basis_D[0]:.6f} cm^-1")
print(f"grid error ratio on halving the spacing: {err[0]/err[1]:.3f}")
print(f"splitting NH3 from barrier-top identity: {split_flux:.5f} cm^-1")
print(f"half-line overlap of the doublet: {half_overlap*np.sign(half_overlap):.5f}")
print(f"hbar omega NH3, ND3: {4*np.sqrt(V0*B_H)/x0:.1f}, "
      f"{4*np.sqrt(V0*B_D)/x0:.1f} cm^-1")
print(f"action S NH3, ND3: {S_H:.3f}, {S_D:.3f}")
print(f"semiclassical splittings: {semiclassical(B_H, V0, x0):.4f}, "
      f"{semiclassical(B_D, V0, x0):.5f} cm^-1")
print("(exact - law)/law at S = 8, 12, 16 (%):",
      " ".join(f"{100*e:.2f}" for e in law_error))
print(f"semiclassical ratio: {prefactor:.3f} (prefactor) x "
      f"{exponential:.2f} (exponential) = {prefactor*exponential:.2f}")
print(f"ratio over input corners: {min(corner):.2f} to {max(corner):.2f}")
for b, (v, w, up, r) in shapes.items():
    print(f"shape b={b}: V0 {v:.0f} cm^-1, x0 {w:.3f} angstrom, "
          f"upper splitting {up:.1f} cm^-1, ratio {r:.2f}")
print(f"rigid bonds, length {BOND:.1f} angstrom (rough): V0 {rigid_fit[0]:.0f}"
      f" cm^-1, x0 {rigid_fit[1]:.3f} angstrom, ratio {ratio_rigid:.2f}")
print(f"RHF/6-31G** barrier: {barrier_hf:.0f} cm^-1")
print(f"RHF/6-31G** pyramid height: {height_hf:.3f} angstrom")
print(f"zero-point change of barrier NH3, ND3: {zpe[M_H]:.1f}, "
      f"{zpe[M_D]:.1f} cm^-1")
print(f"barrier shift of ND3 relative to NH3: {shift:.1f} cm^-1")
print(f"ND3 splitting with that shift: {split_shifted:.5f} cm^-1")
print(f"ratio with that shift: {ratio_zpe:.2f}")
print(f"ND3 barrier drop that would give ratio 10: {drop_to_ten:.0f} cm^-1")
print(f"kT at 300 K: {kT:.1f} cm^-1")
print(f"upper/ground doublet population at 300 K, NH3, ND3: "
      f"{100*np.exp(-dH[1]/kT):.2f}, {100*np.exp(-dD[1]/kT):.2f} %")
print("tests ok")
```

Printed output:

```
input ground splitting NH3 (rough): 0.8 cm^-1
input doublet distance NH3 (rough): 950 cm^-1
masses H, D, N: 1.00783, 2.01410, 14.003 u
inversion mass NH3, ND3: 2.4866, 4.2210 u
mass ratio rho: 1.6975; its square root: 1.3029
B for NH3, ND3: 6.7794, 3.9938 cm^-1 angstrom^2
grid: walls at +-1 angstrom, spacing 0.001 angstrom
fitted barrier V0: 1917.1 cm^-1
fitted minimum x0: 0.4120 angstrom
NH3 levels (cm^-1): 531.039 531.839 1458.674 1504.205
ND3 levels (cm^-1): 412.130 412.174 1174.858 1179.003
ground splitting NH3: 0.8000 cm^-1 = 23.98 GHz
ground splitting ND3: 0.04412 cm^-1 = 1.323 GHz
RATIO of splittings NH3/ND3: 18.13
doublet distance ND3: 764.8 cm^-1
upper splitting NH3, ND3: 45.53, 4.15 cm^-1
oscillator basis splittings: 0.79998, 0.044121 cm^-1
grid error ratio on halving the spacing: 3.996
splitting NH3 from barrier-top identity: 0.80000 cm^-1
half-line overlap of the doublet: 0.49992
hbar omega NH3, ND3: 1106.9, 849.6 cm^-1
action S NH3, ND3: 9.237, 12.035
semiclassical splittings: 0.9051, 0.04833 cm^-1
(exact - law)/law at S = 8, 12, 16 (%): -13.66 -8.73 -6.44
semiclassical ratio: 1.141 (prefactor) x 16.41 (exponential) = 18.73
ratio over input corners: 17.15 to 19.24
shape b=-0.5: V0 1850 cm^-1, x0 0.422 angstrom, upper splitting 55.0 cm^-1, ratio 19.17
shape b=1.0: V0 2156 cm^-1, x0 0.385 angstrom, upper splitting 27.6 cm^-1, ratio 16.18
rigid bonds, length 1.0 angstrom (rough): V0 1989 cm^-1, x0 0.390 angstrom, ratio 18.64
RHF/6-31G** barrier: 1917 cm^-1
RHF/6-31G** pyramid height: 0.363 angstrom
zero-point change of barrier NH3, ND3: 194.5, 158.9 cm^-1
barrier shift of ND3 relative to NH3: -35.7 cm^-1
ND3 splitting with that shift: 0.04864 cm^-1
ratio with that shift: 16.45
ND3 barrier drop that would give ratio 10: 213 cm^-1
kT at 300 K: 208.5 cm^-1
upper/ground doublet population at 300 K, NH3, ND3: 1.05, 2.55 %
tests ok
```
